# Surface relaxation in a slab: from fast to diffusion-limited decay: a program that tests the result

```python
"""Surface relaxation of NMR magnetization in a slab (Brownstein-Tarr).

Result under test: liquid in -a < x < a, diffusion coefficient D, bulk rate
R_B = 1/T_B, both walls with relaxivity rho, uniform start. With
kappa = rho*a/D the normalized signal is
    exp(-R_B t) * sum_n I_n exp(-D xi_n^2 t/a^2),
    xi_n tan(xi_n) = kappa,
    I_n = 2 kappa^2 / (xi_n^2 (xi_n^2 + kappa^2 + kappa)).
Small kappa: one rate rho/a = rho S/V. Large kappa: low modes have
rates (2n+1)^2 pi^2 D/(4 a^2) and weights 8/((2n+1)^2 pi^2).
The independent road is a finite-volume discretization of the diffusion
equation with its wall condition, which uses none of these formulas.
"""
import numpy as np
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import erfcx


def even_roots(kappa, count):
    """Roots of xi tan(xi) = kappa, one per interval (n pi, n pi + pi/2)."""
    def f(x):
        return x * np.sin(x) - kappa * np.cos(x)
    return np.array([brentq(f, n * np.pi, (n + 0.5) * np.pi,
                            xtol=1e-15, rtol=1e-15) for n in range(count)])


def odd_roots(kappa, count):
    """Roots of xi cot(xi) = -kappa, for the antisymmetric modes."""
    def f(x):
        return x * np.cos(x) + kappa * np.sin(x)
    return np.array([brentq(f, (n + 0.5) * np.pi, (n + 1) * np.pi,
                            xtol=1e-15, rtol=1e-15) for n in range(count)])


def weights(kappa, xi):
    return 2 * kappa**2 / (xi**2 * (xi**2 + kappa**2 + kappa))


def decay_matrix(rho, D, a, bulk_rate, cells):
    """Finite-volume matrix A in dm/dt = -A m, in SI units."""
    h = 2 * a / cells
    diagonal = np.full(cells, 2 * D / h**2)
    # wall flux: half a cell of diffusion in series with the surface sink
    wall = 1 / (1 / rho + h / (2 * D)) / h
    diagonal[[0, -1]] = D / h**2 + wall
    neighbour = np.full(cells - 1, -D / h**2)
    return (np.diag(diagonal + bulk_rate) + np.diag(neighbour, 1)
            + np.diag(neighbour, -1))


def layer_rate(kappa, thickness, cells=800):
    """Slowest rate (D = a = 1) with a resolved sink layer, no wall flux."""
    h = 1 / cells
    diagonal = np.full(cells, 2 / h**2)
    diagonal[[0, -1]] = 1 / h**2
    diagonal[cells - int(round(thickness * cells)):] += kappa / thickness
    return eigh_tridiagonal(diagonal, np.full(cells - 1, -1 / h**2),
                            eigvals_only=True, select='i',
                            select_range=(0, 0))[0]


# Model parameters
a = 10e-6          # half-width, m
D = 2e-9           # diffusion coefficient, m^2/s
T_B = 2.0          # bulk relaxation time, s
R_B = 1 / T_B
wall_values = [1e-5, 2e-4, 1e-2]   # surface relaxivities, m/s
MODES = 2000

# Spectrum, weights, sum rules and mean lifetime for each wall
solutions = []
worst_rate = worst_weight = 0.0
for rho in wall_values:
    kappa = rho * a / D
    xi = even_roots(kappa, MODES)
    I = weights(kappa, xi)
    lam = D * xi**2 / a**2
    solutions.append((rho, kappa, xi, I, lam))

    cells = 800
    A = decay_matrix(rho, D, a, R_B, cells)
    values, vectors = np.linalg.eigh(A)
    numeric_weight = vectors.sum(axis=0)**2 / cells
    odd_lam = D * odd_roots(kappa, 4)**2 / a**2
    # symmetric and antisymmetric modes alternate in the spectrum
    rate_error = max(np.max(np.abs((values[0:8:2] - R_B) / lam[:4] - 1)),
                     np.max(np.abs((values[1:8:2] - R_B) / odd_lam - 1)))
    weight_error = max(np.max(np.abs(numeric_weight[0:8:2] - I[:4])),
                       np.max(numeric_weight[1:8:2]))
    worst_rate = max(worst_rate, rate_error)
    worst_weight = max(worst_weight, weight_error)
    # second-order grid error, about (xi*h/a)^2/12 with h/a = 1/400
    assert rate_error < 3e-4
    assert weight_error < 3e-4

    lifetime = a / rho + a**2 / (3 * D)
    surface_only = A - R_B * np.eye(cells)
    numeric_lifetime = np.linalg.solve(surface_only, np.ones(cells)).mean()
    assert abs(numeric_lifetime / lifetime - 1) < 1e-4
    assert abs(np.sum(I / lam) / lifetime - 1) < 1e-8
    assert abs(np.sum(I) - 1) < 1e-6
    # truncated slope sum: missing positive tail is below 2k^2/(pi xi_max)
    missing = kappa - np.sum(I * xi**2)
    assert 0 < missing < 1.1 * 2 * kappa**2 / (np.pi * xi[-1])

# Complete time signal of the strong wall from a matrix exponential
rho_s, kappa_s, xi_s, I_s, lam_s = solutions[2]
A = decay_matrix(rho_s, D, a, R_B, 400)
worst_signal = 0.0
for t in (5e-4, 5e-3, 2e-2):
    direct = expm(-A * t).sum() / 400
    modal = np.exp(-R_B * t) * np.sum(I_s * np.exp(-lam_s * t))
    worst_signal = max(worst_signal, abs(direct - modal))
assert worst_signal < 5e-4   # grid error of the thin wall boundary layer

# Fast-diffusion expansions
for kappa in (0.01, 0.02, 0.05):
    x0 = even_roots(kappa, 1)[0]
    series = 1 - kappa / 3 + 4 * kappa**2 / 45
    assert abs(x0**2 / kappa - series) < kappa**3
    lost = 1 - weights(kappa, x0)
    assert abs(lost / (kappa**2 / 45) - 1) < kappa

# Diffusion-limited expansions
kappa = 1000.0
x = even_roots(kappa, 3)
n = np.arange(3)
assert np.max(np.abs(x * (1 + 1 / kappa) / ((n + 0.5) * np.pi) - 1)) < 1e-6
ideal_weight = 8 / ((2 * n + 1)**2 * np.pi**2)
assert np.max(np.abs(weights(kappa, x) / ideal_weight - 1)) < 2 / kappa

# Two-sided bounds on the longest surface lifetime, in units of a^2/D
for kappa in np.logspace(-3, 4, 60):
    longest = 1 / even_roots(kappa, 1)[0]**2
    assert 1 / kappa + 1 / 3 < longest < 1 / kappa + 4 / np.pi**2

# Early times: the slab behaves as two separate half-spaces
for rho, kappa, xi, I, lam in solutions:
    for tau in (0.001, 0.01, 0.03):
        z = kappa * np.sqrt(tau)
        loss = 2 * np.sqrt(tau / np.pi) - (1 - erfcx(z)) / kappa
        assert abs(1 - np.sum(I * np.exp(-xi**2 * tau)) - loss) < 1e-6
# square-root law for a nearly perfect sink
x = even_roots(1e4, MODES)
tau = 0.01
signal = np.sum(weights(1e4, x) * np.exp(-x**2 * tau))
assert abs(1 - signal - 2 * np.sqrt(tau / np.pi)) < 2e-4

# Wall condition as the thin-layer limit: error proportional to thickness
target = even_roots(1.0, 1)[0]**2
error_thick = layer_rate(1.0, 0.02) / target - 1
error_thin = layer_rate(1.0, 0.01) / target - 1
assert abs(error_thin) < 0.01
assert 1.8 < error_thick / error_thin < 2.2

# Worked example
print(f"half-width a = {a*1e6:.1f} um; D = {D:.2e} m^2/s")
print(f"bulk T_B = {T_B:.2f} s; S/V = {1/a:.3e} 1/m")
print(f"diffusion time a^2/D = {a**2/D*1e3:.2f} ms")
print(f"perfect-sink slowest rate = {np.pi**2*D/(4*a**2):.3f} 1/s")
for rho, kappa, xi, I, lam in solutions:
    print(f"WALL rho = {rho:.1e} m/s, kappa = {kappa:.3f}")
    print(f"  rho S/V = {rho/a:.4f} 1/s")
    for k in range(3):
        print(f"  n={k}: xi={xi[k]:.5f}, rate={lam[k]:.4f} 1/s, "
              f"I={I[k]:.4e}")
    print(f"  weight outside slowest mode = {1-I[0]:.3e}")
    print(f"  mean surface lifetime = {(a/rho+a**2/(3*D))*1e3:.3f} ms")
    print(f"  longest surface lifetime = {1e3/lam[0]:.3f} ms")
    print(f"  long-time total T2 = {1e3/(R_B+lam[0]):.3f} ms")
    print(f"  half-width from rho/(slowest rate) = {rho/lam[0]*1e6:.3f} um")

rho_w, kappa_w, xi_w, I_w, lam_w = solutions[0]
times = np.linspace(0, 8 * a / rho_w, 801)
curve = np.exp(-np.outer(times, lam_w)) @ I_w
deviation = np.max(np.abs(curve - np.exp(-rho_w * times / a)))
assert deviation < kappa_w / 3
print(f"weak wall: max |surface factor - exp(-rho t/a)| = {deviation:.5f}")

print("strong wall, surface factor only:")
apparent_rates = []
for t in (5e-5, 5e-4, 2e-3, 5e-3, 2e-2, 5e-2):
    parts = I_s * np.exp(-lam_s * t)
    apparent = np.sum(lam_s * parts) / np.sum(parts)
    apparent_rates.append(apparent)
    print(f"  t={t*1e3:.2f} ms: M={parts.sum():.5f}, "
          f"slowest={parts[0]:.5f}, rate={apparent:.2f} 1/s")
assert np.all(np.diff(apparent_rates) < 0)
assert abs(apparent_rates[-1] / lam_s[0] - 1) < 1e-6

print(f"largest relative rate error vs grid = {worst_rate:.1e}")
print(f"largest weight error vs grid = {worst_weight:.1e}")
print(f"largest signal error vs grid = {worst_signal:.1e}")
print(f"layer 0.02a: relative rate error = {error_thick:.5f}")
print(f"layer 0.01a: relative rate error = {error_thin:.5f}")
print("no test failed")
```

Running it gives:

```
half-width a = 10.0 um; D = 2.00e-09 m^2/s
bulk T_B = 2.00 s; S/V = 1.000e+05 1/m
diffusion time a^2/D = 50.00 ms
perfect-sink slowest rate = 49.348 1/s
WALL rho = 1.0e-05 m/s, kappa = 0.050
  rho S/V = 1.0000 1/s
  n=0: xi=0.22176, rate=0.9836 1/s, I=9.9995e-01
  n=1: xi=3.15743, rate=199.3869 1/s, I=5.0044e-05
  n=2: xi=6.29113, rate=791.5670 1/s, I=3.1877e-06
  weight outside slowest mode = 5.425e-05
  mean surface lifetime = 1016.667 ms
  longest surface lifetime = 1016.722 ms
  long-time total T2 = 674.057 ms
  half-width from rho/(slowest rate) = 10.167 um
WALL rho = 2.0e-04 m/s, kappa = 1.000
  rho S/V = 20.0000 1/s
  n=0: xi=0.86033, rate=14.8035 1/s, I=9.8609e-01
  n=1: xi=3.42562, rate=234.6972 1/s, I=1.2409e-02
  n=2: xi=6.43730, rate=828.7762 1/s, I=1.1111e-03
  weight outside slowest mode = 1.391e-02
  mean surface lifetime = 66.667 ms
  longest surface lifetime = 67.552 ms
  long-time total T2 = 65.345 ms
  half-width from rho/(slowest rate) = 13.510 um
WALL rho = 1.0e-02 m/s, kappa = 50.000
  rho S/V = 1000.0000 1/s
  n=0: xi=1.54001, rate=47.4324 1/s, I=8.2600e-01
  n=1: xi=4.62025, rate=426.9334 1/s, I=9.1092e-02
  n=2: xi=7.70116, rate=1186.1571 1/s, I=3.2310e-02
  weight outside slowest mode = 1.740e-01
  mean surface lifetime = 17.667 ms
  longest surface lifetime = 21.083 ms
  long-time total T2 = 20.863 ms
  half-width from rho/(slowest rate) = 210.827 um
weak wall: max |surface factor - exp(-rho t/a)| = 0.00608
strong wall, surface factor only:
  t=0.05 ms: M=0.97814, slowest=0.82405, rate=315.69 1/s
  t=0.50 ms: M=0.90495, slowest=0.80664, rate=122.33 1/s
  t=2.00 ms: M=0.79320, slowest=0.75125, rate=70.78 1/s
  t=5.00 ms: M=0.66246, slowest=0.65160, rate=53.75 1/s
  t=20.00 ms: M=0.31990, slowest=0.31988, rate=47.45 1/s
  t=50.00 ms: M=0.07709, slowest=0.07709, rate=47.43 1/s
largest relative rate error vs grid = 8.2e-05
largest weight error vs grid = 1.0e-06
largest signal error vs grid = 1.7e-05
layer 0.02a: relative rate error = 0.00975
layer 0.01a: relative rate error = 0.00485
no test failed
```
